# Margin comments on the Peres criterion and the Werner threshold

**The statement.** A separable state has a positive partial transpose. For the two-qubit Werner state

$$\rho_p=p\,|\Psi^-\rangle\langle\Psi^-|+(1-p)\frac I4,\qquad 0\le p\le 1,\tag{1}$$

the smallest eigenvalue of the partial transpose is $(1-3p)/4$. The state is entangled if and only if $p>1/3$, that is, $F>1/2$, and its negativity is then $(3p-1)/4$, whereas violation of the Clauser–Horne–Shimony–Holt (CHSH) inequality needs $p>1/\sqrt2$.

### 1. Beside "state": the conventions

Two qubits, A and B, have the product basis $|00\rangle,|01\rangle,|10\rangle,|11\rangle$, in this order, with the first label belonging to A. The identity is $I_2$ on one qubit and $I$ on the pair. The Pauli matrices have their standard form, with $\sigma_z|0\rangle=|0\rangle$ and with $\sigma_y$ imaginary.

A Hermitian operator $X$ is called *positive* if $\langle v|X|v\rangle\ge0$ for every vector $v$, or equivalently if it has no negative eigenvalue. Zero eigenvalues are allowed. A *state* is a positive operator of unit trace. A one-qubit state $(I_2+\mathbf r\cdot\boldsymbol\sigma)/2$ has the eigenvalues $(1\pm|\mathbf r|)/2$, so its Bloch vector obeys $|\mathbf r|\le1$.

Two vectors are needed,

$$|\Psi^-\rangle=\frac{|01\rangle-|10\rangle}{\sqrt2},\qquad|\Phi^+\rangle=\frac{|00\rangle+|11\rangle}{\sqrt2},$$

with projectors $P_\Psi$ and $P_\Phi$. The first is the singlet. The singlet fidelity of a state $\rho$ is defined as $F=\langle\Psi^-|\rho|\Psi^-\rangle$, without a square root.

### 2. Beside "separable": a claim that a decomposition exists

A state is *separable* if it can be written as a finite sum

$$\rho=\sum_n q_n\,\alpha_n\otimes\beta_n,\qquad q_n\ge0,\qquad\sum_nq_n=1,\tag{2}$$

where $\alpha_n$ and $\beta_n$ are one-qubit states. Otherwise it is *entangled*. The product states in the sum need not be orthogonal to one another.

The definition asks for one decomposition of this form and does not restrict the others. The appearance of the singlet in (1) therefore does not decide the question. To prove separability it is enough to exhibit a sum (2). To prove entanglement it is enough to find a property that every such sum has and that the given state lacks.

### 3. Beside "partial transpose": which indices move

The partial transpose on B is the linear map with $(X\otimes Y)^{T_B}=X\otimes Y^T$. Product operators span all operators on the pair, so this fixes the map. In components,

$$\langle ij|\rho^{T_B}|kl\rangle=\langle il|\rho|kj\rangle.\tag{3}$$

If the $4\times4$ matrix is cut into four $2\times2$ blocks, each block is transposed where it stands. By (3) the map leaves the diagonal alone and so preserves the trace. It also preserves Hermiticity, and applied twice it is the identity. Thus $\rho^{T_B}$ has real eigenvalues that sum to 1, and what remains open is their sign.

For two-qubit operators $M$ and $N$ the map can be moved across a trace:

$$\operatorname{tr}(M^{T_B}N)=\operatorname{tr}(M\,N^{T_B}).\tag{4}$$

For product operators this follows from $\operatorname{tr}(Y^TZ)=\operatorname{tr}(YZ^T)$, and linearity extends it to the rest.

### 4. Beside the same words: which basis, and which qubit

Transposition refers to a basis. Take another basis $W|j\rangle$ of qubit B, with $W$ unitary. To transpose $Y$ in it, we change to that basis, transpose, and change back:

$$Y^{T'}=W\,(W^\dagger YW)^T\,W^\dagger=(WW^T)\,Y^T\,(WW^T)^\dagger.$$

The matrix $WW^T$ is unitary. The two partial transposes of $\rho$ therefore differ by conjugation with $I_2\otimes WW^T$ and have the same eigenvalues.

Transposing A instead of B gives $\rho^{T_A}=(\rho^{T_B})^T$, and a matrix has the same characteristic polynomial as its transpose. The spectrum of the partial transpose thus depends neither on the local basis nor on the choice of qubit.

### 5. Beside "positive": the proof of the Peres criterion

Let $\beta$ be a state. For any vector $v$, with complex conjugate $v^*$,

$$\langle v|\beta^T|v\rangle=\sum_{j,l}v_j^*\,\beta_{lj}\,v_l=\langle v^*|\beta|v^*\rangle\ge0.$$

The trace is unchanged, so $\beta^T$ is again a state. Applying the partial transpose to (2) term by term gives

$$\rho^{T_B}=\sum_nq_n\,\alpha_n\otimes\beta_n^T.$$

Each tensor product is positive, because its eigenvalues are products of non-negative eigenvalues. A sum of positive operators with non-negative weights is positive, because its expectation values are sums of non-negative numbers. Hence

$$\rho\ \text{separable}\quad\Longrightarrow\quad\rho^{T_B}\ge0.\tag{5}$$

This is the Peres criterion. The proof did not use the dimension of either factor, so it holds for any two finite-dimensional systems. Its contrapositive says that one negative eigenvalue of $\rho^{T_B}$ proves entanglement. The argument does not supply the reverse implication, which for the Werner state is proved in comment 8.

### 6. Beside "Werner state": three forms of one operator

Let $V$ be the swap, $V|ij\rangle=|ji\rangle$. It equals $-1$ on the singlet and $+1$ on the three-dimensional symmetric subspace, so $P_\Psi=(I-V)/2$. Direct multiplication gives

$$\sigma_z\otimes\sigma_z=\operatorname{diag}(1,-1,-1,1),\qquad\sigma_x\otimes\sigma_x+\sigma_y\otimes\sigma_y=2\big(|01\rangle\langle10|+|10\rangle\langle01|\big).$$

Adding both to $I$ yields $V=(I+\sum_k\sigma_k\otimes\sigma_k)/2$, where $k$ runs over $x,y,z$. Substitution in (1) gives two further forms:

$$\rho_p=\frac{1+p}{4}\,I-\frac{pV}{2}=\frac14\Big(I-p\sum_k\sigma_k\otimes\sigma_k\Big).\tag{6}$$

The first shows that $\rho_p$ has the eigenvalue $(1+3p)/4$ on the singlet and $(1-p)/4$ on the symmetric subspace. It is therefore a state throughout $0\le p\le1$, and

$$F=\frac{1+3p}{4}.\tag{7}$$

The fidelity exceeds $p$ by $(1-p)/4$, which is the singlet's share of the term $(1-p)I/4$.

The second form, with $\operatorname{tr}\sigma_k=0$ and $\operatorname{tr}(\sigma_k\sigma_l)=2\delta_{kl}$, shows that each qubit alone is in the state $I_2/2$ and that

$$\operatorname{tr}(\rho_p\,\sigma_k\otimes\sigma_l)=-p\,\delta_{kl}.\tag{8}$$

### 7. Beside "smallest eigenvalue": the whole spectrum

Write the swap as $V=\sum_{i,j}|i\rangle\langle j|\otimes|j\rangle\langle i|$. Transposing the second factor gives

$$V^{T_B}=\sum_{i,j}|i\rangle\langle j|\otimes|i\rangle\langle j|=\sum_{i,j}|ii\rangle\langle jj|=2P_\Phi.\tag{9}$$

The identity is unchanged by the map, so (6) becomes

$$\rho_p^{T_B}=\frac{1+p}{4}\,I-p\,P_\Phi.$$

Every vector orthogonal to $|\Phi^+\rangle$ is an eigenvector with eigenvalue $(1+p)/4$, and on $|\Phi^+\rangle$ itself this value is lowered by $p$:

$$\lambda_+=\frac{1+p}{4}\quad\text{(three times)},\qquad\lambda_-=\frac{1-3p}{4}\quad\text{(once)}.\tag{10}$$

Since $\lambda_+-\lambda_-=p\ge0$, the smallest eigenvalue is $\lambda_-$. It is negative for $p>1/3$, and by (5) the state is then entangled.

The matrices show where the sign comes from:

$$\rho_p=\frac14\begin{pmatrix}1-p&0&0&0\\0&1+p&-2p&0\\0&-2p&1+p&0\\0&0&0&1-p\end{pmatrix},\qquad\rho_p^{T_B}=\frac14\begin{pmatrix}1-p&0&0&-2p\\0&1+p&0&0\\0&0&1+p&0\\-2p&0&0&1-p\end{pmatrix}.$$

A Hermitian $2\times2$ block with equal diagonal entries is positive when they are at least as large as the modulus of the off-diagonal entry. In $\rho_p$ this requires $2p\le1+p$. The partial transpose moves the off-diagonal entry to the block with the smaller diagonal, where the requirement is $2p\le1-p$.

### 8. Beside "if and only if": the missing half

For $p\le1/3$ we need a decomposition (2). Let $Q_k^\pm=(I_2\pm\sigma_k)/2$ be the pure states with spin up and spin down along the axis $k$. On expanding the products, the terms with a single Pauli matrix cancel:

$$Q_k^+\otimes Q_k^-+Q_k^-\otimes Q_k^+=\tfrac12(I-\sigma_k\otimes\sigma_k),$$

$$Q_k^+\otimes Q_k^++Q_k^-\otimes Q_k^-=\tfrac12(I+\sigma_k\otimes\sigma_k).$$

Give each of the six antiparallel products the weight $q_{\rm a}$ and each of the six parallel products the weight $q_{\rm p}$. Their sum is

$$\tfrac32(q_{\rm a}+q_{\rm p})\,I-\tfrac12(q_{\rm a}-q_{\rm p})\sum_k\sigma_k\otimes\sigma_k.$$

It equals (6) when $q_{\rm a}+q_{\rm p}=1/6$ and $q_{\rm a}-q_{\rm p}=p/2$. Solving for the weights gives

$$\rho_p=\sum_k\sum_{s=\pm}\left[\frac{1+3p}{12}\,Q_k^s\otimes Q_k^{-s}+\frac{1-3p}{12}\,Q_k^s\otimes Q_k^s\right].\tag{11}$$

This identity holds for every $p$, and its twelve weights sum to 1. For $0\le p\le1/3$ none is negative, so (11) has the form (2) and the state is separable. The boundary $p=1/3$ belongs to the separable side: there the state is the equal mixture of the six antiparallel products.

The weight $q_{\rm p}$ equals $\lambda_-/3$, so the construction ceases to be a mixture at the same point at which the Peres criterion detects entanglement. Together, comments 7 and 8 prove

$$\rho_p\ \text{is entangled}\quad\Longleftrightarrow\quad p>\tfrac13.\tag{12}$$

### 9. Beside "$F>1/2$": what carries over to other states

By (7), $p>1/3$ is the same as $F>1/2$. One direction of this test holds beyond the Werner family. Applying the partial transpose to (9) gives $P_\Phi^{T_B}=V/2=I/2-P_\Psi$. For an arbitrary two-qubit state, (4) then yields

$$\langle\Phi^+|\rho^{T_B}|\Phi^+\rangle=\operatorname{tr}\big(\rho\,P_\Phi^{T_B}\big)=\tfrac12-F.\tag{13}$$

If $\rho$ is separable, the left side is non-negative by (5). Hence every two-qubit state with $F>1/2$ is entangled. The test needs the expectation value of $P_\Psi$ in the state $\rho$ itself, and no transposition has to be carried out on the system.

The converse does not extend to all states. The state $P_\Phi$ has $F=0$, yet its partial transpose $V/2$ has the eigenvalue $-1/2$, so it is entangled.

### 10. Beside "negativity": normalisation and range

We define the negativity $\mathcal N$ as the sum of the moduli of the negative eigenvalues of $\rho^{T_B}$. All eigenvalues sum to 1, so the positive ones sum to $1+\mathcal N$. The trace norm, which is the sum of all the moduli, is therefore $\|\rho^{T_B}\|_1=1+2\mathcal N$.

In (10), $\lambda_+$ is positive throughout the range, which leaves

$$\mathcal N(\rho_p)=\frac{\|\rho_p^{T_B}\|_1-1}{2}=\max\Big(0,\frac{3p-1}{4}\Big)=\max\Big(0,F-\frac12\Big).\tag{14}$$

The expression $(3p-1)/4$ thus applies for $p\ge1/3$. Below that point the negativity is zero, and for the pure singlet it is $1/2$.

### 11. Beside "CHSH": the bound and the best settings

Take one copy of the state per trial and one spin measurement on each qubit. On A the observable is $\mathbf a\cdot\boldsymbol\sigma$ or $\mathbf a'\cdot\boldsymbol\sigma$, and on B it is $\mathbf b\cdot\boldsymbol\sigma$ or $\mathbf b'\cdot\boldsymbol\sigma$. All four directions are unit vectors, the outcomes are $\pm1$, and every trial is counted. With $E$ the mean product of the outcomes, define

$$S=E(\mathbf a,\mathbf b)+E(\mathbf a,\mathbf b')+E(\mathbf a',\mathbf b)-E(\mathbf a',\mathbf b').$$

In a *local model*, a variable $\xi$ is distributed independently of the settings. For given $\xi$ the two outcomes are independent, and each depends on its own setting and not on the other. Call their means $A,A',B,B'$; they lie in $[-1,1]$. Then

$$|A(B+B')+A'(B-B')|\le|B+B'|+|B-B'|=2\max(|B|,|B'|)\le2,$$

and averaging over $\xi$ gives the CHSH inequality $|S|\le2$. A separable state provides such a model, with the index $n$ of (2) as $\xi$. Violation therefore implies entanglement.

For the Werner state, (8) gives $E(\mathbf a,\mathbf b)=-p\,\mathbf a\cdot\mathbf b$, so

$$S=-p\,\big[\mathbf a\cdot(\mathbf b+\mathbf b')+\mathbf a'\cdot(\mathbf b-\mathbf b')\big].$$

Let $\theta\in[0,\pi]$ be the angle between $\mathbf b$ and $\mathbf b'$. Their sum and difference have the lengths $2\cos(\theta/2)$ and $2\sin(\theta/2)$, whence

$$|S|\le2p\Big(\cos\frac\theta2+\sin\frac\theta2\Big)=2\sqrt2\,p\,\sin\Big(\frac\theta2+\frac\pi4\Big)\le2\sqrt2\,p.$$

The choice $\mathbf a=\hat z$, $\mathbf a'=\hat x$, $\mathbf b=-(\hat z+\hat x)/\sqrt2$, $\mathbf b'=-(\hat z-\hat x)/\sqrt2$ attains the bound. Therefore

$$S_{\max}=2\sqrt2\,p,\tag{15}$$

which exceeds the CHSH bound if and only if $p>1/\sqrt2$. By (7) this corresponds to $F>(2+3\sqrt2)/8$, or about 0.780. For $1/3<p\le1/\sqrt2$ the state is entangled and satisfies the CHSH inequality for all measurements of the kind specified.

### 12. Beside "whereas": why the thresholds differ

Write $c_k=\operatorname{tr}(\rho\,\sigma_k\otimes\sigma_k)$. With the settings just chosen, any state has $S=-\sqrt2\,(c_x+c_z)$. A product state with Bloch vectors $\mathbf r$ and $\mathbf r'$ has $c_k=r_kr'_k$. The Cauchy–Schwarz inequality then bounds both $|c_x+c_z|$ and $|c_x+c_y+c_z|$ by 1, and mixing preserves these bounds. This gives three tests:

| Hypothesis | Bound | Value for $\rho_p$ | Bound broken for |
|---|---|---|---|
| Local model | $S\le2$ | $2\sqrt2\,p$ | $p>1/\sqrt2$ |
| Separable state, two axes | $S\le\sqrt2$ | $2\sqrt2\,p$ | $p>1/2$ |
| Separable state, three axes | $-(c_x+c_y+c_z)\le1$ | $3p$ | $p>1/3$ |

The step from the first row to the second adds the premise that the local means come from Bloch vectors of length at most 1. The step to the third row adds the correlation along $y$. Since $F=(1-c_x-c_y-c_z)/4$, the third row is the fidelity test of comment 9.

### 13. Beside "$p$": its value for a pseudo-pure spin pair

Consider a model pair of unlike spin-$1/2$ nuclei, A and B, in nuclear magnetic resonance. We assume independent pairs, ideal unitary gates and no relaxation during the preparation. The equilibrium state is taken to be the Gibbs state of the Zeeman Hamiltonian

$$H=-\tfrac12h\nu_A\,\sigma_z\otimes I_2-\tfrac12h\nu_B\,I_2\otimes\sigma_z,\qquad\nu_A>\nu_B>0.$$

The two terms commute, so at temperature $T$ the state factorises:

$$\rho_{\rm th}=\frac{I_2+t_A\sigma_z}{2}\otimes\frac{I_2+t_B\sigma_z}{2},\qquad t_{A,B}=\tanh\frac{h\nu_{A,B}}{2k_BT}.$$

The population of $|00\rangle$ is $w=(1+t_A)(1+t_B)/4$. The four populations are distinct, while $\rho_p$ has a threefold eigenvalue. A unitary preserves the spectrum, so no single unitary turns $\rho_{\rm th}$ into $\rho_p$.

Let $C$ fix $|00\rangle$ and permute the other three basis states cyclically. Apply $I$, $C$ or $C^2$ with equal probability. The three smaller populations are replaced by their mean $(1-w)/3$, giving the *pseudo-pure* state

$$\bar\rho=\frac{1-w}{3}\,I+\frac{4w-1}{3}\,|00\rangle\langle00|=(1-p)\frac I4+p\,|00\rangle\langle00|,$$

with

$$p=\frac{4w-1}{3}=\frac{t_A+t_B+t_At_B}{3}.\tag{16}$$

Now flip both spins, apply the Hadamard gate $(\sigma_x+\sigma_z)/\sqrt2$ to A, and flip B conditionally on A being in $|1\rangle$:

$$|00\rangle\to|11\rangle\to\frac{|01\rangle-|11\rangle}{\sqrt2}\to|\Psi^-\rangle.$$

These gates leave $I$ unchanged, so $\bar\rho$ becomes $\rho_p$. By (7) and (16) its fidelity is $F=w$. This preparation therefore yields entanglement if and only if more than half of the equilibrium population is in the ground state.

For a traceless observable $O$, (1) gives $\operatorname{tr}(\rho_pO)=p\,\langle\Psi^-|O|\Psi^-\rangle$. Every such signal is that of the pure singlet multiplied by $p$, on either side of the threshold. In particular $S_{\max}/p=2\sqrt2$ for all $p>0$, including the separable states (11). The CHSH bound was derived for $S$, and it does not apply to the rescaled quantity $S/p$.

### 14. The numbers

Take $T=$ 300 K and assumed Larmor frequencies $\nu_A=$ 400 MHz and $\nu_B=$ 100 MHz for the model pair. The polarisations are $t_A=$ 3.20 × 10⁻⁵ and $t_B=$ 8.00 × 10⁻⁶, and the formulas above give:

| Quantity | Equation | Value |
|---|---|---|
| Singlet weight $p$ | (16) | 1.33 × 10⁻⁵ |
| Fidelity $F$ | (7) | 0.250010 |
| Smallest eigenvalue $\lambda_-$ | (10) | 0.249990 |
| Antiparallel weight $q_{\rm a}$ | (11) | 0.0833367 |
| Parallel weight $q_{\rm p}$ | (11) | 0.0833300 |
| Largest CHSH value $S_{\max}$ | (15) | 3.77 × 10⁻⁵ |

The smallest eigenvalue is positive, so the negativity is zero. Both weights are positive, so (11) displays the prepared state as a mixture of twelve product states. The weight $p$ falls short of $1/3$ by a factor of 2.5 × 10⁴.

At fixed frequencies, $t_A$ and $t_B$ increase as $T$ falls, and (16) rises monotonically from 0 to 1. Each threshold is therefore crossed at a single temperature. Solving (16) for $p=1/3$ and for $p=1/\sqrt2$ shows that the model pair, prepared in this way, is entangled below 11.9 mK and violates the CHSH inequality below 3.71 mK. At 300 K it is separable.